**Depolarization factors of a rectangular grain from surface-charge integrals**

For a box with edges a, b, c and uniform polarization P along c, the averaged factor is N = [F(0) − F(c)]/(2πabc), where ⟨E_z⟩ = −4πNP in atomic units and F(h) is the integral of 1/distance over two parallel a × b rectangles a distance h apart. The program asserts that the closed form of F agrees with its four-dimensional definition, and that the factors agree with volume averages of the local field. It also asserts that the local field agrees with direct Coulomb quadrature, that the three factors sum to one, and that a cube has 1/3 despite a nonuniform field. For a 20 × 15 × 10 nm grain the output gives factors of 0.2307, 0.3100 and 0.4593. With 20 µC/cm² and a uniform relative permittivity of 30, the mean depolarization field along the 10 nm edge is 3.46 MV/cm. Metal electrodes behind 0.5 nm gaps of the same permittivity reduce it to 0.63 MV/cm. Further estimates cover gaps and surroundings of lower permittivity, and the tunnelling of compensating charge.

## Verification by program

```python
"""Volume-averaged depolarization factors of a uniformly polarized box.

Result under test (atomic units, polarization P along edge c):
    <E_z> = -4 pi N P,   N = [F(0) - F(c)] / (2 pi a b c),
where F(h) is the integral of 1/distance over two parallel a x b rectangles
a distance h apart. The three factors of a box sum to one; a cube has 1/3.
Lengths are in nm in the example; N does not depend on the length unit.
The SI field in a uniform medium is -N P / (eps0 * relative permittivity).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

PI = np.pi


def pair_integral(a, b, h):
    """Closed form of F(h); h = 0 is taken as a negligible positive gap."""
    h = np.maximum(np.abs(h), 1e-12 * min(a, b))
    p, q = np.hypot(a, h), np.hypot(b, h)
    r = np.sqrt(a*a + b*b + h*h)
    logs = 0.5*b*((a*a - h*h)*np.arcsinh(b/p) + h*h*np.arcsinh(b/h))
    logs = logs + 0.5*a*((b*b - h*h)*np.arcsinh(a/q) + h*h*np.arcsinh(a/h))
    powers = (r*(2*h*h - a*a - b*b) + (a*a - 2*h*h)*p
              + (b*b - 2*h*h)*q + 2*h**3) / 6
    return 4*(logs - a*b*h*np.arctan(a*b/(h*r)) + powers)


def mean_factor(a, b, c):
    return (pair_integral(a, b, 0.0) - pair_integral(a, b, c)) / (2*PI*a*b*c)


def local_factor(x, y, z, a, b, c):
    """Solid angle of both charged faces divided by 4 pi."""
    total = 0.0
    for h in (z, c - z):
        for u in (x, a - x):
            for v in (y, b - y):
                total = total + np.arctan(u*v/(h*np.sqrt(u*u + v*v + h*h)))
    return total / (4*PI)


def transverse_field(x, y, z, a, b, c):
    """E_x / P in atomic units from the two charged faces."""
    def strip(edge, face):
        q = np.hypot(x - edge, z - face)
        return np.arcsinh((b - y)/q) + np.arcsinh(y/q)
    return (strip(a, c) - strip(0, c)) - (strip(a, 0) - strip(0, 0))


def gauss(n, length):
    t, w = np.polynomial.legendre.leggauss(n)
    return 0.5*length*(t + 1), 0.5*length*w


def coulomb_field(point, box):
    """Direct surface quadrature of Coulomb's law: vector E / P."""
    a, b, c = box
    xs, wx = gauss(70, a)
    ys, wy = gauss(70, b)
    dx, dy = point[0] - xs[:, None], point[1] - ys[None, :]
    weight = wx[:, None] * wy[None, :]
    field = np.zeros(3)
    for face, sign in ((c, 1), (0, -1)):
        dz = point[2] - face
        kernel = sign*weight/(dx*dx + dy*dy + dz*dz)**1.5
        field += [np.sum(kernel*dx), np.sum(kernel*dy), np.sum(kernel*dz)]
    return field


def volume_statistics(a, b, c):
    """Mean and standard deviation of the local factor, by one octant."""
    x, wx = gauss(40, a/2)
    y, wy = gauss(40, b/2)
    z, wz = gauss(40, c/2)
    w = wx[:, None, None]*wy[None, :, None]*wz[None, None, :]*8/(a*b*c)
    n = local_factor(x[:, None, None], y[None, :, None],
                     z[None, None, :], a, b, c)
    mean = np.sum(w*n)
    return mean, np.sqrt(np.sum(w*(n - mean)**2))


def electrode_factor(a, b, c, gap, images):
    """Mean factor between grounded metal planes, same medium throughout."""
    spacing = c + 2*gap
    shift = 2*spacing*np.arange(-images, images + 1)

    def green(z, source):
        direct = pair_integral(a, b, z - source + shift)
        mirrored = pair_integral(a, b, z + source + 2*gap + shift)
        return np.sum(direct - mirrored)
    total = green(c, c) + green(0, 0) - green(c, 0) - green(0, c)
    return total / (4*PI*a*b*c)


# Example inputs: model grain, rough values typical of ferroelectric hafnia
a, b, c = 20.0, 15.0, 10.0
polarization = 0.20          # C/m2
eps_grain, eps_around, eps_gap = 30.0, 18.0, 10.0
gap = 0.5                    # nm, on each side
coercive, breakdown = 1.0, 4.0   # MV/cm
barrier_ev, mass_ratio, temperature = 2.0, 0.2, 300.0

# Closed pair integral against the defining four-dimensional integral
xs, wx = gauss(14, a)
ys, wy = gauss(14, b)
ux = (xs[:, None] - xs[None, :]).ravel()
uy = (ys[:, None] - ys[None, :]).ravel()
wux, wuy = np.outer(wx, wx).ravel(), np.outer(wy, wy).ravel()
direct_pair = wux @ (1/np.sqrt(ux[:, None]**2 + uy[None, :]**2 + c*c)) @ wuy
closed_pair = pair_integral(a, b, c)
assert abs(direct_pair/closed_pair - 1) < 1e-7

# Local fields against Coulomb's law; pointwise sum for three polarizations
point, box = (3.0, 5.0, 4.0), (a, b, c)
field = coulomb_field(point, box)
assert abs(field[2] + 4*PI*local_factor(*point, *box)) < 1e-8
assert abs(field[0] - transverse_field(*point, *box)) < 1e-8
local_sum = 0.0
for order in ((1, 2, 0), (2, 0, 1), (0, 1, 2)):
    turned_point = [point[i] for i in order]
    turned_box = [box[i] for i in order]
    local_sum -= coulomb_field(turned_point, turned_box)[2]/(4*PI)
assert abs(local_sum - 1) < 1e-8

# Volume averages against the pair formula, for each polarization axis
factors = [mean_factor(b, c, a), mean_factor(c, a, b), mean_factor(a, b, c)]
averages = [volume_statistics(b, c, a), volume_statistics(c, a, b),
            volume_statistics(a, b, c)]
for closed, numerical in zip(factors, averages):
    assert abs(closed - numerical[0]) < 2e-5
for u, v, w in ((a, b, c), (1.0, 3.0, 30.0), (2.0, 2.0, 7.0)):
    total = mean_factor(u, v, w) + mean_factor(v, w, u) + mean_factor(w, u, v)
    assert abs(total - 1) < 1e-9
cube = mean_factor(1.0, 1.0, 1.0)
cube_mean, cube_spread = volume_statistics(1.0, 1.0, 1.0)
assert abs(cube - 1/3) < 1e-10 and abs(cube_mean - 1/3) < 2e-5
assert cube_spread > 0.01
cube_centre = local_factor(0.5, 0.5, 0.5, 1, 1, 1)
cube_face = local_factor(0.5, 0.5, 1e-9, 1, 1, 1)
cube_side = local_factor(1e-9, 0.5, 0.5, 1, 1, 1)

# Logarithmic edge field and shape limits
edge_step = (transverse_field(1e-4, b/2, c - 1e-4, *box)
             - transverse_field(1e-3, b/2, c - 1e-3, *box))
assert abs(edge_step + 2*np.log(10)) < 2e-3
plate, needle = mean_factor(1000., 1000., 1.), mean_factor(1., 1., 100.)
assert 0.98 < plate < 1
needle_limit = pair_integral(1., 1., 0.)/(2*PI*100) - 1/(2*PI*100**2)
assert abs(needle - needle_limit) < 1e-8

# Fields of the example, MV/cm (1 MV/cm = 1e8 V/m)
scale = polarization/(sc.epsilon_0*eps_grain)/1e8
n_z = factors[2]
mean_field = scale*n_z
face_field = scale*local_factor(a/2, b/2, 1e-8, *box)
centre_field = scale*local_factor(a/2, b/2, c/2, *box)
edge_field = scale*abs(transverse_field(0.5, b/2, c - 0.5, *box))/(4*PI)
voltage = mean_field*1e8*c*1e-9
volume = a*b*c*1e-27
energy_ev = 0.5*mean_field*1e8*polarization*volume/sc.e

# Electrodes: wide-grain image limit against series capacitors
def layer_field(eps_layer):
    matrix = [[c, 2*gap], [eps_grain, -eps_layer]]
    return np.linalg.solve(matrix, [0, -polarization/sc.epsilon_0])[0]/1e8

spacing = c + 2*gap
wide = [electrode_factor(k*spacing, k*spacing, c, gap, 2000)
        for k in (5, 10, 20)]
wide_limit = wide[0]/3 - 2*wide[1] + 8*wide[2]/3
assert abs(-layer_field(eps_grain)/scale - wide_limit) < 2e-4
n_metal = electrode_factor(a, b, c, gap, 400)
metal_field = scale*n_metal
assert abs(n_metal - electrode_factor(a, b, c, gap, 800)) < 1e-5

# Different surroundings: ellipsoid formula against sphere matching
def mismatch_field(n, eps_in, eps_out):
    return n/(eps_out + n*(eps_in - eps_out))

sphere = np.linalg.solve([[1, -1], [eps_grain, 2*eps_around]], [0, 1])[0]
assert abs(sphere - mismatch_field(1/3, eps_grain, eps_around)) < 1e-12
around_field = (polarization/sc.epsilon_0/1e8
                * mismatch_field(n_z, eps_grain, eps_around))

# Tunnelling through a triangular barrier at the mean unscreened field
force = sc.e*mean_field*1e8
mass = mass_ratio*sc.m_e

def exponent(height_ev):
    return 4*np.sqrt(2*mass)*(height_ev*sc.e)**1.5/(3*sc.hbar*force)

width = barrier_ev*sc.e/force
wkb = quad(lambda t: 2*width*np.sqrt(2*mass*barrier_ev*sc.e*(1 - t))/sc.hbar,
           0, 1)[0]
assert abs(wkb/exponent(barrier_ev) - 1) < 1e-6
assert width*1e9 < c

def tunnel_current(kelvin):
    """Supply integral over energy measured from the Fermi level, A/m2."""
    energy = np.linspace(-1, 1, 40001)
    kt = sc.k*kelvin/sc.e
    supply = kt*np.logaddexp(0, -energy/kt)
    values = supply*np.exp(-exponent(barrier_ev - energy))
    integral = np.sum((values[1:] + values[:-1])/2)*(energy[1] - energy[0])
    return sc.e*sc.m_e*sc.e**2*integral/(2*PI**2*sc.hbar**3)

cold_formula = (sc.e*force**2/(8*PI*sc.h*barrier_ev*sc.e*mass_ratio)
                * np.exp(-exponent(barrier_ev)))
# The formula linearizes the exponent in energy: a few percent error expected
assert abs(tunnel_current(2.0)/cold_formula - 1) < 0.10
current = tunnel_current(temperature)
fill_time = polarization/current

print(f"Grain edges a, b, c: {a:.0f}, {b:.0f}, {c:.0f} nm")
print(f"Polarization along c: {polarization*100:.0f} uC/cm2")
print(f"Relative permittivity of grain: {eps_grain:.0f}")
print(f"F(0) for faces a x b: {pair_integral(a, b, 0.):.3f} nm3")
print(f"F(c) closed form: {closed_pair:.3f} nm3")
print(f"F(c) four-dimensional quadrature: {direct_pair:.3f} nm3")
for name, closed, numerical in zip("abc", factors, averages):
    print(f"Factor along {name}, closed form: {closed:.6f}")
    print(f"Factor along {name}, volume quadrature: {numerical[0]:.6f}")
print(f"Sum of closed-form factors: {sum(factors):.10f}")
print(f"Sum of local factors at (3, 5, 4) nm: {local_sum:.10f}")
print(f"Cube mean factor, closed form: {cube:.10f}")
print(f"Cube mean factor, volume quadrature: {cube_mean:.6f}")
print(f"Cube standard deviation of local factor: {cube_spread:.4f}")
print(f"Cube local factor at centre: {cube_centre:.4f}")
print(f"Cube local factor at charged-face centre: {cube_face:.4f}")
print(f"Cube local factor at side-face centre: {cube_side:.4f}")
print(f"Plate 1000 x 1000 x 1, factor along 1: {plate:.5f}")
print(f"Needle 1 x 1 x 100, factor along 100: {needle:.6f}")
print(f"Needle asymptotic factor: {needle_limit:.6f}")
print(f"Field scale P/(eps0 eps): {scale:.3f} MV/cm")
print(f"Mean depolarization field, magnitude: {mean_field:.3f} MV/cm")
print(f"Field magnitude at grain centre: {centre_field:.3f} MV/cm")
print(f"Field magnitude at charged-face centre: {face_field:.3f} MV/cm")
print(f"Transverse field 0.5 nm inside edge: {edge_field:.3f} MV/cm")
print(f"Mean voltage across grain: {voltage:.3f} V")
print(f"Depolarization energy: {energy_ev:.1f} eV")
print(f"Thermal energy at 300 K: {sc.k*temperature/sc.e:.4f} eV")
print(f"Rough coercive field, input: {coercive:.0f} MV/cm")
print(f"Rough breakdown field, input: {breakdown:.0f} MV/cm")
print(f"Mean field / coercive field: {mean_field/coercive:.2f}")
print(f"Mean field / breakdown field: {mean_field/breakdown:.2f}")
print(f"Electrode gap on each side, input: {gap:.1f} nm")
print(f"Factor with electrodes: {n_metal:.5f}")
print(f"Mean field with electrodes: {metal_field:.3f} MV/cm")
print(f"Wide-grain electrode factor, images: {wide_limit:.5f}")
print(f"Wide-grain factor, capacitors: {-layer_field(eps_grain)/scale:.5f}")
print(f"Wide-grain field, equal gap: {-layer_field(eps_grain):.3f} MV/cm")
print(f"Gap permittivity, rough input: {eps_gap:.0f}")
print(f"Wide-grain field, low-eps gap: {-layer_field(eps_gap):.3f} MV/cm")
print(f"Surrounding permittivity, rough input: {eps_around:.0f}")
print(f"Field estimate, those surroundings: {around_field:.3f} MV/cm")
print(f"Tunnel barrier, rough input: {barrier_ev:.1f} eV")
print(f"Tunnel mass, rough input: {mass_ratio:.1f} electron masses")
print(f"Tunnel barrier width: {width*1e9:.2f} nm")
print(f"Tunnel exponent: {exponent(barrier_ev):.2f}")
print(f"Tunnel current at 300 K: {current/1e4:.2e} A/cm2")
print(f"Time to supply charge P at that current: {fill_time:.2e} s")
print("checks complete")
```

Output:

```
Grain edges a, b, c: 20, 15, 10 nm
Polarization along c: 20 uC/cm2
Relative permittivity of grain: 30
F(0) for faces a x b: 15371.943 nm3
F(c) closed form: 6713.540 nm3
F(c) four-dimensional quadrature: 6713.540 nm3
Factor along a, closed form: 0.230677
Factor along a, volume quadrature: 0.230677
Factor along b, closed form: 0.309980
Factor along b, volume quadrature: 0.309980
Factor along c, closed form: 0.459343
Factor along c, volume quadrature: 0.459343
Sum of closed-form factors: 1.0000000000
Sum of local factors at (3, 5, 4) nm: 1.0000000000
Cube mean factor, closed form: 0.3333333333
Cube mean factor, volume quadrature: 0.333333
Cube standard deviation of local factor: 0.0948
Cube local factor at centre: 0.3333
Cube local factor at charged-face centre: 0.5641
Cube local factor at side-face centre: 0.2180
Plate 1000 x 1000 x 1, factor along 1: 0.99514
Needle 1 x 1 x 100, factor along 100: 0.004716
Needle asymptotic factor: 0.004716
Field scale P/(eps0 eps): 7.529 MV/cm
Mean depolarization field, magnitude: 3.459 MV/cm
Field magnitude at grain centre: 4.023 MV/cm
Field magnitude at charged-face centre: 4.815 MV/cm
Transverse field 0.5 nm inside edge: 2.752 MV/cm
Mean voltage across grain: 3.459 V
Depolarization energy: 647.6 eV
Thermal energy at 300 K: 0.0259 eV
Rough coercive field, input: 1 MV/cm
Rough breakdown field, input: 4 MV/cm
Mean field / coercive field: 3.46
Mean field / breakdown field: 0.86
Electrode gap on each side, input: 0.5 nm
Factor with electrodes: 0.08357
Mean field with electrodes: 0.629 MV/cm
Wide-grain electrode factor, images: 0.09092
Wide-grain factor, capacitors: 0.09091
Wide-grain field, equal gap: 0.684 MV/cm
Gap permittivity, rough input: 10
Wide-grain field, low-eps gap: 1.738 MV/cm
Surrounding permittivity, rough input: 18
Field estimate, those surroundings: 4.413 MV/cm
Tunnel barrier, rough input: 2.0 eV
Tunnel mass, rough input: 0.2 electron masses
Tunnel barrier width: 5.78 nm
Tunnel exponent: 24.98
Tunnel current at 300 K: 9.65e-04 A/cm2
Time to supply charge P at that current: 2.07e-02 s
checks complete
```
